Dear colleague,

You ask whether a negative plasmon dispersion at $r_s=5.62$, the density you take for caesium, could come from the correlation that the Hartree--Fock coefficient leaves out. I shall drop that one assumption, the Hartree--Fock ground state, and keep two others. First, the electrons form a uniform, unpolarised gas at zero temperature on a rigid neutralising background. Second, a single undamped mode carries the first and third frequency moments of the density fluctuations through order $q^2$. Every number below belongs to this model gas.

I use Gaussian units, with electron density $n$, mass $m$, interaction $v(q)=4\pi e^2/q^2$ and plasma frequency $\omega_p=(4\pi ne^2/m)^{1/2}$. The Fermi wave number is $k_F=(3\pi^2n)^{1/3}$, with $v_F=\hbar k_F/m$ and $E_F=\hbar^2k_F^2/2m$. A sphere of radius $r_sa_0$, with $a_0$ the Bohr radius, holds one electron. The coupling constant is
\begin{equation}
\lambda=\frac{1}{\pi k_Fa_0}=\Bigl(\frac{4}{9\pi}\Bigr)^{1/3}\frac{r_s}{\pi},
\qquad (\hbar\omega_p)^2=\frac{16}{3}\lambda E_F^2 .
\end{equation}

\textbf{Where the assumption enters.} Let $M_j=\int_0^\infty\omega^jS(q,\omega)\,d\omega$ be the moments of the dynamic structure factor, $S(k)$ the static structure factor, and $t$ and $u$ the kinetic and potential energies per electron. The $f$-sum rule and the third-moment sum rule give
\begin{equation}
\begin{aligned}
\Omega^2\equiv\frac{M_3}{M_1}={}&\omega_p^2+\frac{2tq^2}{m}+\Bigl(\frac{\hbar q^2}{2m}\Bigr)^2\\
&+\frac{\omega_p^2}{n}\int\frac{d^3k}{(2\pi)^3}\,\mu^2\,\bigl[S(|\mathbf k-\mathbf q|)-S(k)\bigr],
\end{aligned}
\end{equation}
where $\mu$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. Subtract 1 from each $S$ and shift $\mathbf k$ by $\mathbf q$ in the first term. With $s=q/k$, the weight of $S(k)-1$ becomes $(\mu+s)^2/(1+2\mu s+s^2)-\mu^2$, whose angular average is $2s^2/15+O(s^4)$. The remaining integral is the one in
\begin{equation}
u=\frac12\int\frac{d^3k}{(2\pi)^3}\,v(k)\,[S(k)-1],
\end{equation}
so that, through order $q^2$,
\begin{equation}
\Omega^2=\omega_p^2+\Bigl(2t+\frac{4u}{15}\Bigr)\frac{q^2}{m}.
\end{equation}
By the single-mode premise, $\Omega$ is the plasmon frequency. Define the dispersion coefficient by $\Omega=\omega_p+\alpha\hbar q^2/m$. The random-phase approximation (RPA) to the dispersion corresponds to $t=t_0=3E_F/5$ and $u=0$, which gives $\alpha_{\rm RPA}=3E_F/(5\hbar\omega_p)$. Hence
\begin{equation}\label{ratio}
\frac{\alpha}{\alpha_{\rm RPA}}=\frac53\,\frac{t}{E_F}+\frac29\,\frac{u}{E_F}.
\end{equation}

Up to here $t$ and $u$ are those of the interacting ground state. The Hartree--Fock assumption enters when we evaluate them in the filled Fermi sphere, where $t=t_0$ and $u=u_0=-3e^2k_F/4\pi=-\tfrac32\lambda E_F$:
\begin{equation}
\frac{\alpha_{\rm HF}}{\alpha_{\rm RPA}}=1-\frac{\lambda}{3}
=1-\Bigl(\frac{\hbar\omega_p}{4E_F}\Bigr)^2=1-0.055\,r_s .
\end{equation}
If we write the exchange term in $\Omega^2$ as $-\omega_p^2G$, the local-field factor is $G=\tfrac{3}{20}(q/k_F)^2$. The static exchange factor, $G=-v^{-1}d^2(nu_0)/dn^2=\tfrac14(q/k_F)^2$, puts $4u_0/9$ in place of $4u_0/15$ and gives the ratio $1-5\lambda/9=1-0.092\,r_s$. Both are built from $u_0$, so neither contains correlation.

\textbf{The first correction.} Write $t=t_0+t_c$ and $u=u_0+u_c$, so that the correlation energy per electron is $\varepsilon_c=t_c+u_c$. Equation~(\ref{ratio}) becomes
\begin{equation}\label{delta}
\frac{\alpha}{\alpha_{\rm RPA}}=1-\frac{\lambda}{3}+\Delta,
\qquad \Delta=\frac53\,\frac{t_c}{E_F}+\frac29\,\frac{u_c}{E_F}.
\end{equation}
At fixed density and mass, $\lambda$ is proportional to $e^2$. The Hellmann--Feynman theorem therefore separates the two parts:
\begin{equation}\label{split}
u_c=\lambda\frac{\partial\varepsilon_c}{\partial\lambda},\qquad
t_c=\varepsilon_c-\lambda\frac{\partial\varepsilon_c}{\partial\lambda}.
\end{equation}

The second-order energy consists of a finite exchange term of order $\lambda^2$ and a direct term that diverges at small momentum transfer. Summing the direct term with the higher ring diagrams gives the Gell-Mann--Brueckner ring sum. For wave number $k$ and imaginary frequency $i\omega$, put $z=k/2k_F$ and $y=\omega/kv_F$. Then
\begin{equation}\label{ring}
\begin{aligned}
\varepsilon_c&=\frac{\hbar}{n}\int\frac{d^3k}{(2\pi)^3}\int_0^\infty\frac{d\omega}{2\pi}\,\bigl[\ln(1+P)-P\bigr]\\
&=\frac{24E_F}{\pi}\int_0^\infty\!dz\int_0^\infty\!dy\;z^3\bigl[\ln(1+P)-P\bigr].
\end{aligned}
\end{equation}
Here $P=-v(k)\chi_0(k,i\omega)=\lambda f/z^2$ is positive, $\chi_0$ is the Lindhard function, and
\begin{equation}
\begin{aligned}
f(z,y)={}&\frac12+\frac{1-z^2+y^2}{8z}\ln\frac{(1+z)^2+y^2}{(1-z)^2+y^2}\\
&-\frac y2\Bigl[\arctan\frac{1+z}{y}+\arctan\frac{1-z}{y}\Bigr].
\end{aligned}
\end{equation}
Since $\lambda\,\partial P/\partial\lambda=P$, equation~(\ref{split}) gives
\begin{equation}\label{parts}
\begin{aligned}
t_c&=\frac{24E_F}{\pi}\int_0^\infty\!dz\int_0^\infty\!dy\;z^3\Bigl[\ln(1+P)-\frac{P}{1+P}\Bigr],\\
u_c&=-\frac{24E_F}{\pi}\int_0^\infty\!dz\int_0^\infty\!dy\;\frac{z^3P^2}{1+P}.
\end{aligned}
\end{equation}
Both integrands are positive, so $t_c>0$ and $u_c<0$, and the two compete in $\Delta$.

For small $\lambda$ we can settle the competition analytically. The divergence comes from $z\ll1$, where $f$ tends to $R(y)=1-y\arctan(1/y)$. With $a=\lambda R$, the two integrals needed are
\begin{equation}
\begin{aligned}
\int_0^1z^3\Bigl[\ln\Bigl(1+\frac{a}{z^2}\Bigr)-\frac{a}{z^2}\Bigr]dz&=\frac{a^2}{4}\ln a+O(a^2),\\
\int_0^\infty R^2\,dy&=\frac{\pi}{3}(1-\ln2).
\end{aligned}
\end{equation}
Equation~(\ref{ring}) then gives $\varepsilon_c=2(1-\ln2)E_F\lambda^2\ln\lambda+O(\lambda^2)$. To logarithmic accuracy, equation~(\ref{split}) gives $u_c=2\varepsilon_c$ and $t_c=-\varepsilon_c$, and so
\begin{equation}\label{log}
\Delta=\frac{22}{9}(1-\ln2)\,\lambda^2\ln\frac1\lambda+O(\lambda^2).
\end{equation}
This is the first correction at high density, and it is positive. Correlation lowers the potential energy by twice as much as it raises the kinetic energy, but equation~(\ref{delta}) weights the kinetic energy $15/2$ times as heavily.

\textbf{Its size at your density.} At $r_s=5.62$ the model has $E_F=1.59$ eV, $\hbar\omega_p=3.54$ eV and $\lambda=0.932$. Equation~(\ref{log}) requires $\ln(1/\lambda)\gg1$, whereas here $\ln(1/\lambda)=0.070$. I therefore take the ring sum as the model of correlation and integrate equation~(\ref{parts}) numerically. The results are $t_c=0.60$ eV and $u_c=-1.7$ eV, which give
\begin{equation}
\Delta=0.63-0.24=0.39.
\end{equation}
In the ring model the correction is thus larger than the exchange reduction $\lambda/3=0.31$, and opposite in sign. The table gives the coefficients and the energy shift $\alpha\hbar^2q^2/m$ at $q=0.2$~\AA$^{-1}$.

\begin{center}
\begin{tabular}{lccc}
 & $\alpha/\alpha_{\rm RPA}$ & $\alpha$ & shift (meV)\\
\hline
RPA & 1 & 0.27 & 82\\
Hartree--Fock & 0.69 & 0.19 & 57\\
Static exchange factor & 0.48 & 0.13 & 40\\
Hartree--Fock plus rings & 1.08 & 0.29 & 89
\end{tabular}
\end{center}

\textbf{A limit that does not rest on the ring sum.} The ring sum omits diagrams from order $\lambda^2$ on, so the last row is that model's value. The sign of $\alpha$ can be fixed without it. The filled Fermi sphere minimises the kinetic energy at a given density, so $t_c\ge0$. The Lieb--Narnhofer bound, valid for any state of point charges on a uniform neutralising background, states that
\begin{equation}
u\ge-\frac{9}{10}\,\frac{e^2}{r_sa_0}=-b\lambda E_F,
\qquad b=\frac{9\pi}{5}\Bigl(\frac{4}{9\pi}\Bigr)^{1/3}=2.95.
\end{equation}
Inserting both inequalities in equation~(\ref{delta}) gives
\begin{equation}
\Delta\ge-\frac29\Bigl(b-\frac32\Bigr)\lambda,
\qquad
\frac{\alpha}{\alpha_{\rm RPA}}\ge1-\frac{2b}{9}\lambda=1-0.109\,r_s .
\end{equation}
At your density a negative coefficient would need $\Delta<-0.69$, while the bound requires $\Delta\ge-0.30$. The ratio $\alpha/\alpha_{\rm RPA}$ is therefore at least 0.39, and it stays positive for all $r_s<9.2$.

Dropping the Hartree--Fock assumption thus changes the size of $\alpha$ but cannot reverse its sign at $r_s=5.62$. In the uniform gas at this density, the moment ratio $\Omega$ rises with $q$ at small $q$ whatever the correlations are. If your peak falls in proportion to $q^2$, at least one of the two premises I kept must fail: either the peak does not carry both moments through order $q^2$, or your electrons are not the uniform gas on a rigid background.